# Repeated release and coherent regrowth of a flat elastic membrane: verification in Python

```python
"""
Repeated release and coherent regrowth of a flat elastic membrane.

Result under test: after every release the common in-plane lattice constant is
    A = sum(K_i a_i) / sum(K_i),   K_i = M_i h_i,
whatever the order and grouping of the deposits. For repeated deposits of one
material f the misfit met by the next deposit is (K_0/K_n) (a_f - A_0).

a_i: relaxed lattice constant (nm), h_i: relaxed thickness (nm),
M_i = C11 + C12 - 2 C12^2/C11: biaxial modulus (GPa), K_i: stiffness (N/m),
K_n: cumulative stiffness after n cycles. Energies are per in-plane cell A x A.
"""
from collections import namedtuple
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve

Layer = namedtuple("Layer", "a h c11 c12")
rng = np.random.default_rng(7)
EV = 1e-18 / constants.e          # (N/m) nm^2 expressed in eV


def modulus(layer):
    return layer.c11 + layer.c12 - 2 * layer.c12**2 / layer.c11


def stiffness(layers):
    return sum(modulus(L) * L.h for L in layers)


def mean_lattice(layers):
    return sum(modulus(L) * L.h * L.a for L in layers) / stiffness(layers)


def random_layer():
    return Layer(rng.uniform(0.54, 0.56), rng.uniform(2, 20),
                 rng.uniform(100, 180), rng.uniform(40, 70))


def history(start_a, start_layers, groups):
    """Follow elastic stretches through growth and release, cycle by cycle."""
    A, layers = start_a, list(start_layers)
    stretch = np.array([A / L.a for L in layers])
    lattice, heats = [A], []
    for group in groups:
        layers += list(group)
        stretch = np.append(stretch, [A / L.a for L in group])
        weight = np.array([L.a**2 * L.h * modulus(L) for L in layers])

        def energy(s):
            return np.sum(weight * (s * stretch - 1)**2)

        def force(s):
            return np.sum(weight * stretch * (s * stretch - 1))

        s = brentq(force, 0.9, 1.1, xtol=1e-15)
        heats.append(energy(1.0) - energy(s))
        stretch = stretch * s
        A *= s
        lattice.append(A)
    return np.array(lattice), np.array(heats), np.sum(weight * (stretch - 1)**2)


# --- Full cubic energy, normal strain of each layer left free ---------------
stack = [random_layer() for _ in range(4)]


def cubic_energy(x):
    A, total = 0.55 * (1 + 0.01 * x[0]), 0.0
    for L, y in zip(stack, x[1:]):
        e, ez = (A - L.a) / L.a, 0.01 * y
        total += L.a**2 * L.h * (L.c11 / 2 * (2 * e**2 + ez**2)
                                 + L.c12 * (e**2 + 2 * e * ez))
    return total


unit = np.eye(5)
zero_energy = cubic_energy(np.zeros(5))
gradient = np.array([(cubic_energy(u) - cubic_energy(-u)) / 2 for u in unit])
hessian = np.array([[cubic_energy(u + v) - cubic_energy(u) - cubic_energy(v)
                     + zero_energy for v in unit] for u in unit])
solution = -np.linalg.solve(hessian, gradient)
A_cubic = 0.55 * (1 + 0.01 * solution[0])
assert abs(A_cubic - mean_lattice(stack)) < 1e-10
for L, y in zip(stack, solution[1:]):
    assert abs(0.01 * y + 2 * L.c12 / L.c11 * (A_cubic - L.a) / L.a) < 1e-9
u_formula = sum(modulus(L) * L.h * (A_cubic - L.a)**2 for L in stack)
assert abs(cubic_energy(solution) / u_formula - 1) < 1e-8

# --- Independence of order and grouping -------------------------------------
for _ in range(20):
    base = random_layer()
    dep = [random_layer() for _ in range(5)]
    mixed = [dep[i] for i in rng.permutation(5)]
    for groups in ([[d] for d in dep], [dep], [mixed[:2], mixed[2:]]):
        A_end = history(base.a, [base], groups)[0][-1]
        assert abs(A_end - mean_lattice([base] + dep)) < 1e-11

# --- When does a release lower the misfit to a chosen material? -------------
outcomes = set()
for _ in range(300):
    base, group = random_layer(), [random_layer(), random_layer()]
    probe = rng.uniform(0.54, 0.56)
    before, after = history(base.a, [base], [group])[0]
    share = stiffness(group) / stiffness([base] + group)
    ratio = share * (mean_lattice(group) - before) / (probe - before)
    lowered = abs(probe - after) < abs(probe - before)
    assert lowered == (0 < ratio < 2)
    outcomes.add(bool(lowered))
assert outcomes == {True, False}

# --- One deposit material: misfit law, stored energy, released energy -------
base = Layer(0.543, 10.0, 160.0, 60.0)
film = Layer(0.549, 20.0, 140.0, 55.0)
K0, k, delta = stiffness([base]), stiffness([film]), film.a - base.a
slices = 200
thin = film._replace(h=film.h / slices)
path, heats, stored = history(base.a, [base], [[thin]] * slices)
K_run = K0 + k * np.arange(slices + 1) / slices
assert np.allclose((film.a - path) / delta, K0 / K_run, atol=1e-9)
assert abs(stored / (K0 * k / (K0 + k) * delta**2) - 1) < 1e-8
assert np.allclose(heats, K_run[1:] * np.diff(path)**2, rtol=1e-4)
heat_limit = k / (2 * slices) * delta**2 * (1 - (K0 / (K0 + k))**2)
# corrections to the many-slice limit are of order k/(K0*slices), about 1%
assert abs(heats.sum() / heat_limit - 1) < 0.03


# --- Spring lattice with free edges: no common lattice constant imposed -----
def bend(moduli, thicknesses, natural):
    """Minimize integral M (p + q z - natural)^2 dz, z from the mid-plane."""
    edges = np.concatenate([[0], np.cumsum(thicknesses)])
    edges = edges - edges[-1] / 2
    s = [np.array(moduli) * np.diff(edges**(n + 1)) / (n + 1) for n in range(3)]
    nat = np.array(natural)
    matrix = [[s[0].sum(), s[1].sum()], [s[1].sum(), s[2].sum()]]
    return np.linalg.solve(matrix, [np.dot(s[0], nat), np.dot(s[1], nat)])


def spring_strip(rows, columns):
    """rows: (edge spring, diagonal spring, natural strain) for each cell row."""
    width = columns + 1
    I, J, V, W, E = [], [], [], [], []
    count = 0
    c = np.arange(columns)
    for r, (edge, diagonal, natural) in enumerate(rows):
        ll = r * width + c
        lr, ul, ur = ll + 1, ll + width, ll + width + 1
        d = 1 / np.sqrt(2)
        for i, j, nx, nz, spring, length in (
                (ll, lr, 1, 0, edge / 2, 1), (ul, ur, 1, 0, edge / 2, 1),
                (ll, ul, 0, 1, edge / 2, 1), (lr, ur, 0, 1, edge / 2, 1),
                (ll, ur, d, d, diagonal, 1 / d), (lr, ul, -d, d, diagonal, 1 / d)):
            bond = count + c
            for node, sign in ((i, -1), (j, 1)):
                for axis, comp in ((0, nx), (1, nz)):
                    I.append(bond)
                    J.append(2 * node + axis)
                    V.append(np.full(columns, sign * comp, float))
            W.append(np.full(columns, spring, float))
            E.append(np.full(columns, natural * length, float))
            count += columns
    dof = 2 * width * (len(rows) + 1)
    B = coo_matrix((np.concatenate(V), (np.concatenate(I), np.concatenate(J))),
                   shape=(count, dof)).tocsr()
    weights = diags(np.concatenate(W))
    free = np.setdiff1d(np.arange(dof), [0, 1, 2 * columns + 1])
    matrix = (B.T @ weights @ B).tocsr()[free][:, free].tocsc()
    u = np.zeros(dof)
    u[free] = spsolve(matrix, (B.T @ (weights @ np.concatenate(E)))[free])
    u = u.reshape(len(rows) + 1, width, 2)
    m = columns // 2
    strain = (u[:, m + 1, 0] - u[:, m - 1, 0]) / 2
    curvature = -(u[0, m + 1, 1] - 2 * u[0, m, 1] + u[0, m - 1, 1])
    return strain, curvature


soft, hard = (1.0, 0.5, 0.01), (1.6, 0.6, 0.0)


def strip_modulus(row):
    return row[0] + row[1] - row[1]**2 / (row[0] + row[1])


symmetric = [hard] * 3 + [soft] * 6 + [hard] * 3
lopsided = [hard] * 6 + [soft] * 6
strip_M = np.array([strip_modulus(r) for r in symmetric])
strip_mean = np.dot(strip_M, [r[2] for r in symmetric]) / strip_M.sum()
strain_short, _ = spring_strip(symmetric, 80)
strain_long, curve_sym = spring_strip(symmetric, 160)
assert np.max(np.abs(strain_long - strip_mean)) < 1e-7
assert abs(curve_sym) < 1e-8
_, curve_lop = spring_strip(lopsided, 160)
curve_formula = bend([strip_modulus(r) for r in lopsided], np.ones(12),
                     [r[2] for r in lopsided])[1]
# discrete cells change the bending stiffness by order 1/rows^2, about 1%
assert abs(curve_lop / curve_formula - 1) < 0.03

# --- Line energy of an edge dislocation from its stress field ---------------
nu_test = 0.28


def ring_energy(phi):
    x, y = np.cos(phi), np.sin(phi)
    D = 1 / (2 * np.pi * (1 - nu_test))
    sxx, syy = -D * y * (3 * x**2 + y**2), D * y * (x**2 - y**2)
    sxy = D * x * (x**2 - y**2)
    return (sxx**2 + syy**2 + 2 * sxy**2 - nu_test * (sxx + syy)**2) / 4


assert abs(quad(ring_energy, 0, 2 * np.pi)[0]
           - 1 / (4 * np.pi * (1 - nu_test))) < 1e-9

# --- Worked example: Si / SiGe nanomembrane, rough material values ----------
a_si, a_ge, bowing = 0.543, 0.566, 0.0027          # nm
c_si, c_ge = (166.0, 64.0), (129.0, 48.0)          # GPa
x_ge, h_si, h_film, cycles = 0.20, 5.0, 10.0, 3


def alloy(x, h):
    return Layer((1 - x) * a_si + x * a_ge - bowing * x * (1 - x), h,
                 (1 - x) * c_si[0] + x * c_ge[0], (1 - x) * c_si[1] + x * c_ge[1])


si, sige = alloy(0, h_si), alloy(x_ge, h_film)
pair = [sige, si]
A_n, heat_n, u_end = history(a_si, [si], [pair] * cycles)
A_one, heat_one, u_one = history(a_si, [si], [pair * cycles])
full = [si] + pair * cycles
A_limit = mean_lattice(pair)
K_n = np.array([stiffness([si] + pair * n) for n in range(cycles + 1)])
assert abs(A_one[-1] - A_n[-1]) < 1e-11 and abs(u_one / u_end - 1) < 1e-7
assert np.allclose((A_limit - A_n) / (A_limit - a_si), K_n[0] / K_n, atol=1e-9)
fresh = (A_n - sige.a) / sige.a
cap_strain = (A_n - si.a) / si.a
assert np.all(np.diff(np.abs(fresh)) < 0) and np.all(np.diff(cap_strain) > 0)


# Dislocation criterion, 60-degree type, rough isotropic line tension.
def glide_ratio(layers, A):
    nu = si.c12 / (si.c11 + si.c12)
    G = modulus(si) * (1 - nu) / (2 * (1 + nu))
    b, worst = A / np.sqrt(2), 0.0
    for j in range(1, len(layers)):
        top = layers[j:]
        S = sum(modulus(L) * L.h * (A - L.a) / L.a for L in top)
        H = sum(L.h for L in top)
        tension = (G * b**2 * (1 - nu / 4) / (4 * np.pi * (1 - nu))
                   * (np.log(H / b) + 1))
        worst = max(worst, abs(S) * b * 0.5 / tension)
    return worst


cycled_ratio = []
for n in range(cycles):
    old = [si] + pair * n
    cycled_ratio.append(max(glide_ratio(old + [sige], A_n[n]),
                            glide_ratio(old + pair, A_n[n]),
                            glide_ratio(old + pair, A_n[n + 1])))
one_ratio = max(glide_ratio(full[:m], a_si) for m in range(2, len(full) + 1))
assert max(cycled_ratio) < 1 < one_ratio
h_crit = [brentq(lambda h: glide_ratio([si, alloy(x_ge, h)], A) - 1, 2, 500)
          for A in A_n[:cycles]]


# Curl when the mirror symmetry is missing.
def radius_um(layers):
    p, q = bend([modulus(L) for L in layers], [L.h for L in layers],
                [L.a for L in layers])
    return abs(p / q) / 1000 if abs(q) > 1e-14 else np.inf


for n in range(1, cycles + 1):
    sym = [si] + pair * n
    assert abs(bend([modulus(L) for L in sym], [L.h for L in sym],
                    [L.a for L in sym])[1]) < 1e-12
plane = a_si / 4
R_bare = radius_um([si, sige])
R_thin = radius_um([si, sige, si._replace(h=h_si - plane)])

# Effects left out of the model, as strains.
tau = 1.0                                           # N/m per face, rough
first = [si] + pair


def with_surface(A):
    return (sum(modulus(L) * L.h * (A - L.a)**2 for L in first) + 2 * tau * A**2)


A_surf = minimize_scalar(with_surface, bounds=(0.53, 0.56), method="bounded",
                         options={"xatol": 1e-11}).x
surface_strain = (A_surf - A_n[1]) / A_n[1]
assert abs(surface_strain + 2 * tau / (K_n[1] + 2 * tau)) < 1e-6
d_alpha, d_temp = 3e-6, 520.0                       # 1/K and K, rough
thermal_strain = x_ge * d_alpha * d_temp


def relaxed_copy(L, A):
    e = (A - L.a) / L.a
    return L._replace(h=L.h / (1 - 2 * L.c12 / L.c11 * e))


grown, A_now = [si], a_si
for n in range(cycles):
    grown += [relaxed_copy(L, A_now) for L in pair]
    A_now = mean_lattice(grown)
thickness_strain = (A_now - A_n[-1]) / A_n[-1]
A_log = brentq(lambda A: sum(L.a**2 * L.h * modulus(L) * np.log(A / L.a)
                             for L in full), 0.53, 0.57, xtol=1e-15)
log_strain = (A_log - A_n[-1]) / A_n[-1]
A_equal = sum(L.h * L.a for L in full) / sum(L.h for L in full)

print("Rough inputs: Si and Ge lattice constants (nm):", a_si, a_ge)
print("Lattice bowing parameter (nm):", bowing)
print("Si C11, C12 (GPa):", *c_si)
print("Ge C11, C12 (GPa):", *c_ge)
print("Ge fraction:", x_ge, " release cycles:", cycles)
print("Si template and cap, SiGe thickness (nm):", h_si, h_film)
print(f"SiGe relaxed lattice constant (nm): {sige.a:.5f}")
print(f"Biaxial modulus Si, SiGe (GPa): {modulus(si):.1f}, {modulus(sige):.1f}")
print(f"Stiffness Si, SiGe layer (N/m): {stiffness([si]):.1f}, {stiffness([sige]):.1f}")
for n in range(cycles + 1):
    print(f"After release {n}: K = {K_n[n]:.1f} N/m, A = {A_n[n]:.5f} nm")
for n in range(cycles + 1):
    print(f"Fresh strain, cycle {n+1} (%): SiGe {100*fresh[n]:.3f}, Si cap {100*cap_strain[n]:.3f}")
print(f"One-shot coherent final A (nm): {A_one[-1]:.5f}")
print(f"Final A in angstrom: {10*A_n[-1]:.4f}")
print(f"Final A if all moduli were equal (nm): {A_equal:.6f}")
print(f"Final A with true moduli (nm): {A_n[-1]:.6f}")
print(f"Many-cycle limit of A (nm): {A_limit:.5f}")
print(f"Many-cycle limit of SiGe strain (%): {100*(A_limit-sige.a)/sige.a:.3f}")
print(f"Final stored energy (eV per cell): {u_end*EV:.4f}")
print("Energy given up per release (eV per cell):", *[f"{q*EV:.4f}" for q in heat_n])
print(f"Sum over releases (eV per cell): {heat_n.sum()*EV:.4f}")
print(f"Given up after one-shot growth (eV per cell): {heat_one[0]*EV:.4f}")
print("Glide force / line tension, cycles 1-3:", *[f"{q:.2f}" for q in cycled_ratio])
print(f"Glide force / line tension, one-shot: {one_ratio:.2f}")
print("Critical single SiGe film, cycles 1-3 (nm):", *[f"{h:.1f}" for h in h_crit])
print(f"Curl radius without first cap (um): {R_bare:.2f}")
print(f"One atomic plane (nm): {plane:.3f}")
print(f"Curl radius, cap one plane thin (um): {R_thin:.1f}")
print(f"Rough surface stress per face (N/m): {tau}")
print(f"Surface-stress strain, release 1 (%): {100*surface_strain:.4f}")
print(f"Rough Ge-Si expansion difference (1/K): {d_alpha:.1e}")
print(f"Growth temperature above room (K): {d_temp:.0f}")
print(f"Thermal change of SiGe misfit size (%): {100*thermal_strain:.4f}")
print(f"As-grown thickness effect on final A (%): {100*thickness_strain:.5f}")
print(f"Logarithmic-strain effect on final A (%): {100*log_strain:.5f}")
print(f"Spring strip: strain found, formula (%): {100*strain_long.mean():.6f}, {100*strip_mean:.6f}")
print(f"Spring strip: shift on doubling length (%): {100*np.max(np.abs(strain_long-strain_short)):.1e}")
print(f"Lopsided strip: curvature found/formula: {curve_lop/curve_formula:.4f}")
print(f"200 slices: energy given up/limit law: {heats.sum()/heat_limit:.4f}")
print("finished without a failed check")
```

It prints:

```
Rough inputs: Si and Ge lattice constants (nm): 0.543 0.566
Lattice bowing parameter (nm): 0.0027
Si C11, C12 (GPa): 166.0 64.0
Ge C11, C12 (GPa): 129.0 48.0
Ge fraction: 0.2  release cycles: 3
Si template and cap, SiGe thickness (nm): 5.0 10.0
SiGe relaxed lattice constant (nm): 0.54717
Biaxial modulus Si, SiGe (GPa): 180.7, 172.8
Stiffness Si, SiGe layer (N/m): 903.3, 1727.8
After release 0: K = 903.3 N/m, A = 0.54300 nm
After release 1: K = 3534.3 N/m, A = 0.54504 nm
After release 2: K = 6165.4 N/m, A = 0.54534 nm
After release 3: K = 8796.5 N/m, A = 0.54546 nm
Fresh strain, cycle 1 (%): SiGe -0.762, Si cap 0.000
Fresh strain, cycle 2 (%): SiGe -0.389, Si cap 0.375
Fresh strain, cycle 3 (%): SiGe -0.335, Si cap 0.430
Fresh strain, cycle 4 (%): SiGe -0.313, Si cap 0.452
One-shot coherent final A (nm): 0.54546
Final A in angstrom: 5.4546
Final A if all moduli were equal (nm): 0.545501
Final A with true moduli (nm): 0.545456
Many-cycle limit of A (nm): 0.54574
Many-cycle limit of SiGe strain (%): -0.262
Final stored energy (eV per cell): 0.2308
Energy given up per release (eV per cell): 0.0916 0.0034 0.0008
Sum over releases (eV per cell): 0.0958
Given up after one-shot growth (eV per cell): 0.3312
Glide force / line tension, cycles 1-3: 0.77 0.48 0.42
Glide force / line tension, one-shot: 1.74
Critical single SiGe film, cycles 1-3 (nm): 14.0 32.6 39.2
Curl radius without first cap (um): 1.46
One atomic plane (nm): 0.136
Curl radius, cap one plane thin (um): 128.0
Rough surface stress per face (N/m): 1.0
Surface-stress strain, release 1 (%): -0.0566
Rough Ge-Si expansion difference (1/K): 3.0e-06
Growth temperature above room (K): 520
Thermal change of SiGe misfit size (%): 0.0312
As-grown thickness effect on final A (%): -0.00099
Logarithmic-strain effect on final A (%): 0.00212
Spring strip: strain found, formula (%): 0.395683, 0.395683
Spring strip: shift on doubling length (%): 6.1e-06
Lopsided strip: curvature found/formula: 0.9906
200 slices: energy given up/limit law: 1.0032
finished without a failed check
```
